# Initial decay rate of a trap transient with Gaussian energy spread

## Question

I am working on capacitance transients from electron traps in n-type silicon. A filling pulse loads the traps, the reverse bias is restored, and the electrons are emitted thermally. A trap at depth \(E\) below the conduction band has emission rate \(e(E)\propto\exp(-E/kT)\). The depths follow a Gaussian with mean \(E_0\) and standard deviation \(s\).

The exercise says: "Show that the initial transient decay rate exceeds the rate at mean energy by \(\exp(s^2/2k^2T^2)\)."

Two things block me. The Gaussian is symmetric, so for every trap that is shallower than the mean there is one equally far on the deep side. Why do the two not cancel and leave \(e(E_0)\)? And when I simulate such a transient and take its logarithmic slope at about \(t=1/e(E_0)\), I get a rate below \(e(E_0)\), not above it. Is the statement wrong?

## Answer

The statement is right if "exceeds by" means "exceeds by the factor", and if "initial" means the slope at \(t=0\). Your simulated slope belongs to a later time, when many of the fast traps are already empty.

### The emission rate

Let \(n\) be the free-electron density, \(\sigma\) the capture cross-section, \(v\) the rms thermal speed and \(f\) the occupation of a trap. In equilibrium capture balances emission:

\[
\sigma v n(1-f)=e f .
\]

If the Fermi level lies at depth \(\zeta\) below the band edge, a non-degenerate electron gas has \(n=N_c\exp(-\zeta/kT)\), with \(N_c\) the effective density of band states. Fermi occupation gives \((1-f)/f=\exp[(\zeta-E)/kT]\). The Fermi level then drops out:

\[
e(E)=\sigma vN_c\exp(-\zeta/kT)\exp[(\zeta-E)/kT]=\sigma vN_c\exp(-E/kT).
\]

Degeneracy and entropy factors are absorbed in \(\sigma\), which is therefore an apparent cross-section. I take it to be the same for all depths, and assume that the equilibrium emission rate also holds in the depletion region.

Silicon has six ellipsoidal valleys with longitudinal mass \(m_l\) and transverse mass \(m_t\), so

\[
N_c=2\left(\frac{m_dkT}{2\pi\hbar^2}\right)^{3/2},\quad
m_d=6^{2/3}(m_lm_t^2)^{1/3},\quad
v=\sqrt{kT\left(\frac1{m_l}+\frac2{m_t}\right)} .
\]

The speed follows from equipartition along the three axes. The rms speed is a convention: for a constant cross-section the capture rate involves the mean speed, which is about 9 % lower for these masses. The difference is a constant factor absorbed in the apparent \(\sigma\). Hence \(vN_c\propto T^{3/2}T^{1/2}=T^2\).

### The slope at time zero

Let all traps be full at \(t=0\), and let them empty independently, without recapture. The filled fraction is

\[
p(t)=\int g(E)\,e^{-e(E)t}\,dE,\qquad
g(E)=\frac{1}{s\sqrt{2\pi}}\exp\left[-\frac{(E-E_0)^2}{2s^2}\right].
\]

I first let the Gaussian run over all energies; the cut at the band edge comes later. The fractional decay rate is \(R(t)=-p'(t)/p(t)\). In an experiment it is the slope of the signal divided by the signal's distance from its final value, not by the total capacitance.

Since \(0\le(1-e^{-et})/t\le e\), and \(e(E)g(E)\) has a finite integral, the limit \(t\to0\) may be taken under the integral. With \(p(0)=1\),

\[
R(0)=\int g(E)e(E)\,dE\equiv\langle e\rangle .
\]

Put \(u=E-E_0\), \(e_0=e(E_0)\) and \(x=s/kT\). Then \(e=e_0\exp(-u/kT)\), and the total exponent is \(-u^2/2s^2-u/kT\). Complete the square:

\[
-\frac{1}{2s^2}\left(u+\frac{s^2}{kT}\right)^2
=-\frac{u^2}{2s^2}-\frac{u}{kT}-\frac{s^2}{2k^2T^2}.
\]

Moving the last term to the other side gives

\[
R(0)=e_0e^{x^2/2}\int_{-\infty}^{\infty}\frac{du}{s\sqrt{2\pi}}
\exp\left[-\frac{(u+s^2/kT)^2}{2s^2}\right].
\]

The remaining integral is that of a normalized, shifted Gaussian, which is 1. Therefore

\[
\boxed{R(0)=e(E_0)\exp\left(\frac{s^2}{2k^2T^2}\right)}
\]

### Why the two sides do not cancel

Pair the traps at \(E_0-u\) and \(E_0+u\). They are equally numerous, and their mean rate is

\[
\frac{e_0}{2}\left(e^{u/kT}+e^{-u/kT}\right)=e_0\cosh(u/kT)\ge e_0 .
\]

The energies cancel, but the rates do not: the shallow partner gains more than the deep one loses. For \(s\ll kT\) the factor is \(1+s^2/2k^2T^2\), so a small spread enters in second order.

The shifted Gaussian also shows which traps carry the initial current. Their depths are centred at \(E_0-s^2/kT\), with unchanged width \(s\).

### Why your later slope is lower

Write \(R=A/B\), with \(A=\langle e\,e^{-et}\rangle\) and \(B=\langle e^{-et}\rangle\). Since \(B'=-A\) and \(A'=-\langle e^2e^{-et}\rangle\),

\[
R'=\frac{A'B-AB'}{B^2}
=-\left[\frac{\langle e^2e^{-et}\rangle}{B}-\left(\frac AB\right)^2\right]
=-\mathrm{Var}_t(e)<0 .
\]

The variance is over the traps still filled at time \(t\). The rate falls from the start because the fast traps leave first.

To see how early "initial" must be, replace \(1/kT\) by \(n/kT\) in the square above, for a positive integer \(n\):

\[
\langle e^n\rangle=e_0^n\exp(n^2x^2/2).
\]

From \(e^{-et}\ge1-et\) we have \(A\ge\langle e\rangle-t\langle e^2\rangle\), and \(B\le1\). So \(R(t)\ge R(0)-t\langle e^2\rangle\) when the right side is positive, and trivially otherwise. Dividing by \(R(0)\),

\[
1-\frac{R(t)}{R(0)}\le t\,\frac{e_0^2e^{2x^2}}{e_0e^{x^2/2}}
=e_0t\,e^{3x^2/2}.
\]

This is an upper bound on the fall. The time over which it guarantees the initial slope shrinks rapidly as \(s/kT\) grows. The bound is far from tight for a small spread: at \(x=0.3\) it guarantees a fall below 10 % only up to \(e_0t\approx0.09\), while the actual fall reaches 10 % near \(e_0t\approx1.2\).

For the uncut Gaussian, \(p(t)\) has no convergent Taylor series about \(t=0\). The ratio of successive terms has magnitude \(e_0t\,e^{(2n+1)x^2/2}/(n+1)\), which grows without limit with \(n\) for any \(t>0\). The first derivative exists, but the series does not converge.

### What an Arrhenius plot gives

Let \(\beta=1/kT\) and \(\sigma vN_c=\sigma aT^2\), with \(\sigma\), \(a\) and \(s\) independent of temperature. Then

\[
\ln\frac{R(0)}{T^2}=\ln(\sigma a)-\beta E_0+\tfrac12\beta^2s^2 .
\]

Minus the derivative with respect to \(\beta\) is the local activation energy,

\[
E_{\rm app}=E_0-\beta s^2=E_0-\frac{s^2}{kT}.
\]

This is the centre of the emitting traps found above. Extending the tangent to \(\beta=0\) means adding \(\beta E_{\rm app}\) to the logarithm, which leaves \(\ln(\sigma a)-\beta^2s^2/2\). The plot therefore returns the cross-section \(\sigma_{\rm app}=\sigma e^{-x^2/2}\). For an uncut Gaussian and a depth-independent \(\sigma\), the tangent thus understates both the mean depth and the cross-section. The curvature of the plot contains \(s^2\) and in principle restores \(E_0\). In the example below, however, 1 % noise on 21 points between 200 and 240 K scatters the recovered \(E_0\) by about 0.03 eV, more than the shift itself. Systematic errors are larger still. Noise-free rates read at the 0.050 ms dead time used below bend the plot the opposite way, and a quadratic fit returns about 0.22 eV instead of 0.42 eV; a dead time of 5 µs still gives 0.396 eV. The edge layer of the diode described below nearly cancels the curvature even at \(t=0\), where the fit returns about 0.39 eV. If \(\sigma\) grows with depth as \(\exp[(E-E_0)/E_c]\) with \(E_c<kT\), both values are overstated instead, the cross-section relative to its value at \(E_0\). It stays below the average cross-section of the traps, by the same factor \(e^{-x^2/2}\).

### A worked case in irradiated silicon

Consider an ion-irradiated silicon power device, measured through a Schottky test diode so that oxide-interface traps do not overlap the signal. I take \(E_0=0.42\) eV and \(\sigma=2\times10^{-15}\) cm², rough values in the regime of the single-acceptor level of the silicon divacancy. The spread \(s=0.020\) eV is chosen to represent strain in damage clusters. At 220 K, \(kT=0.01896\) eV, and

\[
x=\frac{0.020}{0.01896}=1.055,\qquad
\frac{x^2}{2}=0.5565,\qquad e^{x^2/2}=1.74 .
\]

With \(v=1.968\times10^7\) cm/s and \(N_c=1.723\times10^{19}\) cm⁻³,

\[
e_0=(2\times10^{-15})(1.968\times10^7)(1.723\times10^{19})\,
e^{-0.42/0.01896}\ \mathrm{s^{-1}}\approx162\ \mathrm{s^{-1}},
\]

\[
R(0)=1.7445\times162.16\ \mathrm{s^{-1}}\approx283\ \mathrm{s^{-1}} .
\]

As a test, the transient was summed over the Gaussian and its slope at \(t=0\) taken by finite differences. This gave 282.89 s⁻¹, as does the formula. The local Arrhenius energy is \(0.42-0.0211\approx0.399\) eV, and the apparent cross-section is \(1.15\times10^{-15}\) cm².

At \(t=1/e_0=6.17\) ms the rate has dropped to \(0.66e_0\), with 38 % of the traps still filled. That is the effect in your simulation. With an instrument dead time of 0.050 ms, the first accessible rate is 275 s⁻¹, which is 2.7 % below \(R(0)\). The bound gives 4.3 %. The 275 s⁻¹ assumes that the true final value is known, and the deep tail makes it slow to reach: the filled fraction falls to 1 % only at \(e_0t\approx17\). A baseline read at \(e_0t=3\), 5 or 10 turns the 275 s⁻¹ into 323, 299 or 283 s⁻¹. An Arrhenius plot of rates taken at this fixed dead time gives a local energy of 0.389 eV and a cross-section of \(6.6\times10^{-16}\) cm², both below the \(t=0\) values. These are tangent values at 220 K. Between 200 and 240 K they fall from 0.395 to 0.361 eV and from \(9\times10^{-16}\) to \(1.6\times10^{-16}\) cm².

### How far the diode departs from the model

Take a doping \(N_D=10^{14}\) cm⁻³, a trap density \(N_T=10^{12}\) cm⁻³, and band bendings of 5.0 V during emission and 0.6 V during the pulse.

**Edge layer.** Near the inner edge of the depletion region the traps still lie below the Fermi level and, in the steady state, stay mostly filled. Integrating the charge density \(qN_D\) twice, with \(q\) the elementary charge and \(\varepsilon\) the permittivity, gives a layer thickness

\[
\lambda(E)=\sqrt{\frac{2\varepsilon(E-\zeta)}{q^2N_D}}\qquad(E>\zeta),
\]

where \(E-\zeta\) is an energy. Here \(\zeta=0.229\) eV, and \(\lambda(E_0)=1573\) nm out of a depletion width \(W=8041\) nm. These are depletion-approximation values. The Debye length is 350 nm, and a Poisson–Boltzmann profile gives \(\lambda(E_0)\approx1490\) nm. At fixed bias \(\int_0^W\rho(y)\,y\,dy\) is constant, where \(\rho\) is the charge density and \(y\) the distance from the metal. An electron emitted at \(y\) thus changes \(W\) in proportion to \(y\). With sharp layer edges and a trap density uniform in depth, the weight of traps at depth \(E\) is proportional to \((W-\lambda)^2-(W_p-\lambda)^2\), where \(W_p=2785\) nm is the width during the pulse and a negative bracket counts as zero. In this sharp-edge picture shallower traps have a thinner edge layer and gain weight, which raises the initial rate by 2.3 % of \(R(0)\).

The sharp edge misses a larger effect. A trap in the edge layer relaxes at \(e+\sigma v n(y)\), with \(n(y)\) the local electron density. Just after the pulse it is full and emits at the rate \(e\), although its final change of occupation is small. It therefore adds much to the early slope and little to the amplitude. With a smooth \(n(y)\) and a uniform trap density, the fractional rate lies about 40 % above the ideal one at \(t=0\), about 13 % above it at 0.050 ms and about 5 % above it at 1 ms. These values weight a trap by \(1-n(y)/N_D-F(y)/F(0)\), with \(F(y)\) the local field. This weight equals \(y/W\) where \(n\) is negligible and allows for screening by free electrons near the edge. With the plain weight \(y\) the excess at \(t=0\) is about 53 %, and the two later values are unchanged. A single level at \(E_0\) shows nearly the same excess, so at \(t=0\) the ratio of the two rates stays at 1.74, but the absolute rates quoted above do not describe the diode to better than this. Ion damage is usually peaked in depth, and these percentages do not carry over to such a profile: the excess depends on how many traps lie in the edge layer. The excess also changes with temperature. For uniform traps, a fixed Schottky barrier and fixed bias, it lowers the local Arrhenius energy by about 0.01 eV more: to 0.390 eV at \(t=0\) and 0.378 eV at 0.050 ms. A single level at 0.42 eV appears at about 0.41 eV, so a lowered activation energy does not by itself prove a spread of depths.

**Filling and linearity.** In neutral silicon the capture rate during the 1.0 ms pulse, \(3.9\times10^6\) s⁻¹, far exceeds the important emission rates, and incomplete filling there lowers \(R(0)\) by only 0.015 %. This takes the apparent cross-section as the true capture cross-section. If the apparent value is ten times the true one, the shift is 0.15 % and \(\lambda(E_0)\) shrinks to about 1380 nm. Between \(W_p-\lambda\) and \(W_p\) the electron density is lower and filling is slower. The sharp-edge weight above assumes that these traps fill completely. The 0.015 % also assumes isolated traps. In a dense cluster the charged acceptors repel further electrons, and the shallower traps stay partly empty. In a model of ten traps placed at random in a sphere, with Coulomb repulsion and equilibrium occupation, \(R(0)\) falls by about 1 % for a radius of 20 nm, by 8 to 9 % for 10 nm and by 23 to 24 % for 5 nm. The repulsion also slows capture, so equilibrium is not reached in 1.0 ms. With capture reduced by the Boltzmann factor of the repulsion, the falls after such a pulse are about 7 % for 10 nm and 14 % for 5 nm. For uniform traps that all take part (\(\lambda=W_p=0\)) the capacitance varies as \(\sqrt{1-rp}\), with \(r=N_T/N_D=0.01\). The signal is then \(1-\sqrt{1-rp}\), and its initial fractional rate is larger than \(R(0)\) by about \(r/4\), or 0.25 %. With the sharp layers of this diode the shift is about 0.34 %.

**Temperature.** An increase of 1 K raises \(e_0\) by about 12 %. An error of a few kelvin can thus hide much of the enhancement if \(e_0\) is calculated rather than measured.

**Field.** The largest field of the depletion charge is \(F=0.0124\) MV/cm. An electron raised to an energy \(\epsilon\) below the band edge can tunnel through the remaining triangular barrier. For tunnelling mass \(m\), its WKB exponent is

\[
\frac2\hbar\int_0^{\epsilon/qF}\sqrt{2m(\epsilon-qFy)}\,dy
=\frac{4\sqrt{2m}\,\epsilon^{3/2}}{3\hbar qF}.
\]

Weighting each \(\epsilon\) by its thermal gain \(e^{\epsilon/kT}\), and adding the flow over the barrier, gives a factor of 1.33 for the lightest mass, \(m_t\). This is an estimate for a planar barrier at the largest field, not a bound, and it depends strongly on the geometry. For a point-like trap without lattice relaxation, the thermally averaged density of band states at the trap grows only by \(\exp[\hbar^2q^2F^2/24m(kT)^3]=1.004\). This last factor does not contain the depth, and the WKB factor was tested to be the same at \(E_0\pm3s\), so at a given field either one multiplies \(e_0\) and \(R(0)\) alike. For isolated traps the ratio 1.74 survives. In a charged cluster the neighbours add a much larger local field: in the ten-trap model above its median is about 0.03, 0.09 and 0.2 MV/cm for radii of 20, 10 and 5 nm. It differs from trap to trap and falls as the cluster empties, and none of the estimates here covers it. How far a comparison of \(R(0)\) with a field-free \(e_0\) is disturbed depends on which of these models describes the trap.

A Coulomb attraction would matter more. For a donor, maximizing \(-q^2/(4\pi\varepsilon r)-qFr\) over the distance \(r\) lowers the barrier by \(q\sqrt{qF/\pi\varepsilon}=0.0247\) eV, a factor of 3.7 in rate for escape along the field. Averaged over escape directions, with no change for those against the field, the factor is about 1.75. The acceptor treated here is neutral after emission, so this lowering is absent.

**Hole emission.** With a gap of roughly 1.14 eV and equal prefactors, hole emission from the mean level is about \(10^{-7}\) of electron emission.

The less certain assumptions concern the traps themselves. A box distribution of the same \(s\) has half-width \(h=\sqrt3\,s\) and gives

\[
\frac1{2h}\int_{-h}^{h}e^{-u/kT}du=\frac{\sinh(\sqrt3x)}{\sqrt3x}=1.66,
\]

about 5 % below the Gaussian factor. If instead the cross-section varies as \(\exp[(E-E_0)/E_c]\), then \(1/kT\) in the square is replaced by \(1/kT-1/E_c\), and the factor becomes

\[
\exp\left[\frac{s^2}{2}\left(\frac1{kT}-\frac1{E_c}\right)^2\right].
\]

For an illustrative \(E_c=0.050\) eV this is 1.24 instead of 1.74. Irradiated silicon can also contain other defects with nearby levels. Initial rates add in proportion to signal amplitude, so a slower level with a fraction \(b\) of the amplitude lowers the measured initial rate by at most the fraction \(b\). A faster level has no such limit. The divacancy itself has a double-acceptor level roughly 0.23 eV deep, close to \(\zeta\), which is about half occupied during the pulse. With the same cross-section it empties in about 0.3 µs. It raises the slope at \(t=0\) to thousands of \(e_0\), but a sharp level is gone by the 0.050 ms dead time. With the same 0.020 eV spread its deep tail still adds about 0.3 % to the slope at that time, and with a spread of 0.030 eV about 14 %.

### When the band edge cuts the Gaussian

There are no gap levels at \(E<0\). Keeping \(E>0\) in both the normalization and the average gives

\[
\frac{R(0)}{e_0}=e^{x^2/2}\,
\frac{\Phi(E_0/s-x)}{\Phi(E_0/s)},
\]

where \(\Phi\) is the normal cumulative distribution. The numerator is the part of the shifted Gaussian that lies inside the gap. In the irradiated diode its centre is about \(20s\) from the band edge, and the cut is negligible.

A broad band of traps at the Si/SiO₂ interface is different. Take \(E_0=0.30\) eV and \(s=0.08\) eV, rough values in the regime of P\(_b\) centres, again at 220 K. Now \(x=4.22\), and the shifted centre is at \(-0.038\) eV, above the band edge. The uncut formula gives a factor of about 7400; the cut one gives about 2300. The local Arrhenius energy is then about 0.05 eV, not the negative \(E_0-s^2/kT\). The factor rests on the far tail of the assumed shape: about 63 % of \(R(0)\) comes from the 0.1 % of traps within \(3kT\) of the band edge. A box of the same \(s\) gives about 100, and changing \(s\) from 0.05 to 0.09 eV moves the cut factor from about 30 to about 6200. It illustrates the formula and is not a prediction for a real interface.

With the same cross-section as before, the cut result means \(1/R(0)\approx5\) ns, far too fast for the 0.050 ms dead time above. Complete filling fails as well. At an electron density of \(10^{14}\) cm⁻³ the capture rate is only \(3.9\times10^6\) s⁻¹, below this \(R(0)\), and the initial rate is about 0.5 % of the cut value. A pulse into accumulation does better. In weak accumulation, at a surface density of \(10^{18}\) cm⁻³ (an oxide field near 0.2 MV/cm), the initial rate is about 44 % of the cut value. In a classical Fermi–Dirac accumulation layer without quantum confinement, an oxide field of 1 MV/cm brings the Fermi level to the band edge and gives about 87 %, and 2 MV/cm gives about 97 %. These oxide fields neglect the charge held in the traps themselves, and any fixed oxide charge. For \(10^{12}\) acceptor-like traps per cm², a surface density of \(10^{18}\) cm⁻³ needs about 0.7 MV/cm, and 1 and 2 MV/cm give about 70 % and 95 %. For \(3\times10^{12}\) cm⁻², 1 MV/cm does not reach accumulation and 2 MV/cm gives about 74 %. Where filling succeeds, the dead time remains the obstacle. For such a band, the first slope that the instrument records is not the initial slope of the exercise.

The values of the ideal model and the simplest corrections are in the numerical output below. The smooth-profile, cluster, point-trap, angle-averaged, double-acceptor and partial-filling estimates are not listed there, nor are the baseline, dead-time Arrhenius, curvature-fit, sharp-layer nonlinearity, mean-speed and interface-sensitivity values.

## Values computed for the example and the checks

```
Temperature: 220 K; kT: 0.01896 eV
Mean depth E0: 0.42 eV; spread s: 0.020 eV
Cross-section: 2.0e-15 cm2
Masses: long 0.92, trans 0.19 m0; valleys 6
Band density Nc: 1.723e+19 cm-3
Rms thermal speed: 1.968e+07 cm/s
s/kT: 1.0550; s^2/(2k^2T^2): 0.5565
Enhancement factor: 1.7445
Rate at mean energy: 162.16 1/s
Initial rate, formula: 282.89 1/s
Initial rate, numerical slope: 282.89 1/s
Time 1/e(E0): 6.167 ms; 1/R(0): 3.535 ms
Emission-weighted centre: 0.3989 eV
Apparent activation energy, numerical: 0.3989 eV
Apparent cross-section: 1.146e-15 cm2
Rate at t=1/e(E0), over e(E0): 0.6573
Filled fraction at t=1/e(E0): 0.3835
Dead time: 0.050 ms
Rate after dead time: 275.24 1/s
Fall of rate by then: 2.70 %
Upper bound on fall: 4.30 %
Time for 10 % bound: 0.1162 ms
Change of e(E0) for +1 K: 11.55 %
Doping: 1.0e+14 cm-3; traps: 1.0e+12 cm-3
Relative permittivity: 11.7
Band bending: 5.0 V; in pulse: 0.6 V
Fermi depth in neutral silicon: 0.2286 eV
Depletion width: 8041 nm; in pulse: 2785 nm
Edge layer at E0: 1573 nm
Edge-layer shift of initial rate: 2.33 %
Filling pulse: 1.0 ms; capture: 3.94e+06 1/s
Filling shift of initial rate: -1.5e-02 %
Capacitance nonlinearity shift: 0.252 %
Largest field: 0.0124 MV/cm
Tunnelling factor on all rates, WKB: 1.328
Poole-Frenkel lowering if donor: 0.0247 eV
Poole-Frenkel factor if donor: 3.69
Gap: 1.14 eV; hole/electron emission: 1.3e-07
Factor for box shape of same s: 1.6571
Cross-section energy scale E_c: 0.050 eV
Factor with that cross-section: 1.2392
Interface band: mean 0.30 eV, spread 0.08 eV
Interface s/kT: 4.220
Interface weighted centre, uncut: -0.0376 eV
Interface factor, uncut: 7357
Interface factor, cut at band edge: 2349
Interface 1/R(0), same cross-section: 4.68 ns
```
